\section*{Cell-size bias of Pauli rejection in ensemble Monte Carlo}

\section{Choosing the momentum cell for Pauli rejection}

Before an ensemble Monte Carlo run for a degenerate electron gas, one must choose the side $h$ of the momentum cells in which occupations are counted. Large cells hold many simulated electrons and give a quiet occupation table. Small cells resolve the Fermi edge but need a larger ensemble. The choice fixes a systematic error that longer runs do not remove: the simulation converges to an equilibrium other than the Fermi--Dirac one. That equilibrium can be found in closed form, and with it the error and the admissible $h$.

\subsection{The algorithm and its assumptions}

Take a two-dimensional gas with one parabolic band, $e=\hbar^2k^2/2m$, spin degeneracy two, simulated area $\mathcal A$ and no applied field. Momentum space is divided into square cells of side $h$. Cell $c$ has capacity
\begin{equation}
M_c=\frac{2\mathcal A h^2}{(2\pi)^2},
\label{eq:cap}
\end{equation}
and contains $n_c$ electrons. The area is chosen so that $M_c$ is an integer.

Electrons scatter from $k$ to $k'$ at a rate $S(k,k')$ set by a bath at temperature $T$. Detailed balance requires
\begin{equation}
S(k,k')\,e^{-e/kT}=S(k',k)\,e^{-e'/kT}.
\label{eq:db}
\end{equation}
In $kT$ the letter $k$ is Boltzmann's constant; elsewhere it is a wavevector. With self-scattering, all electrons have the same total attempt rate. As momenta do not change between collisions at zero field, the free flights reduce to a chain of attempts:
\begin{enumerate}
\item Pick an electron at random and draw a final state $k'$.
\item Find the cell $c'$ of $k'$ and its filling $F_{c'}=n_{c'}/M_{c'}$, leaving the moving electron out of the count.
\item Accept with the bath probability times $1-F_{c'}$; otherwise leave the electron where it is.
\item After an accepted move, update the table at once.
\end{enumerate}
The last rule matters. If the table is refreshed only at intervals, two electrons can both take the last free place. A non-integer capacity also permits overfilling, because a remaining fraction of a place can admit a whole electron.

\subsection{The stationary distribution}

Consider first many electrons per cell, so that fluctuations of $F_c$ can be neglected. Let $f(k)$ be the mean occupation of a state. The flux from $k$ to $k'$ is $f(k)S(k,k')(1-F_{c'})$. Try
\begin{equation}
f(k)=z\,e^{-e/kT}(1-F_c),\qquad z=e^{\mu/kT}.
\label{eq:f}
\end{equation}
The flux becomes
\begin{equation}
z\,(1-F_c)(1-F_{c'})\,e^{-e/kT}S(k,k').
\end{equation}
By \eqref{eq:db} this is unchanged when $k$ and $k'$ are exchanged. Each pair of states is therefore balanced, and \eqref{eq:f} is stationary.

The filling must equal the cell average of $f$. With $B_c=\langle e^{-e/kT}\rangle_c$, averaging \eqref{eq:f} gives $F_c=zB_c(1-F_c)$, hence
\begin{equation}
F_c=\frac{zB_c}{1+zB_c},\qquad
f(k)=F_c\,\frac{e^{-e/kT}}{B_c}.
\label{eq:F}
\end{equation}
Exclusion acts on the cell as a whole: $F_c<1$. Inside the cell the distribution is Maxwellian. In a nearly full cell, $f$ exceeds one wherever $e^{-e/kT}>B_c/F_c$, which is possible only at the low-energy side and, for very small $h$, may not occur at all. Rejection with a cell table thus does not enforce exclusion below the scale $h$. As $h\to0$, $B_c\to e^{-e/kT}$ and \eqref{eq:F} becomes the Fermi function.

\subsection{A finite ensemble}

The result does not rest on neglecting fluctuations. For $N$ labelled electrons, assign to each configuration the weight
\begin{equation}
W=\prod_c\frac{(M_c)_{n_c}}{M_c^{\,n_c}}\prod_{i=1}^N e^{-e_i/kT},
\label{eq:W}
\end{equation}
where $(M)_n=M(M-1)\cdots(M-n+1)$. Move one electron from cell $a$, which holds $n_a$ electrons including it, to cell $b$, which holds $n_b$. The forward blocking factor is $(M_b-n_b)/M_b$, and
\begin{equation}
\frac{(M_b)_{n_b}}{M_b^{\,n_b}}\,\frac{M_b-n_b}{M_b}
=\frac{(M_b)_{n_b+1}}{M_b^{\,n_b+1}} .
\end{equation}
For the reverse move, cell $a$ holds $n_a-1$ electrons, and
\begin{equation}
\frac{(M_a)_{n_a-1}}{M_a^{\,n_a-1}}\,\frac{M_a-n_a+1}{M_a}
=\frac{(M_a)_{n_a}}{M_a^{\,n_a}} .
\end{equation}
Both directions carry the same product of cell factors, and \eqref{eq:db} balances the energy factors. A move within a cell leaves $n_c$ unchanged, so its blocking factor is the same both ways. Hence $W$ is stationary.

Now integrate over the momenta inside the cells. Each electron in $c$ contributes $B_c$ times the cell area, and there are $N!/\prod_c n_c!$ labellings. Since the area per state is the same in all cells, it gives only a common factor, and
\begin{equation}
P(\{n_c\})\propto\prod_c\binom{M_c}{n_c}B_c^{\,n_c},\qquad \sum_c n_c=N .
\label{eq:P}
\end{equation}
If $N$ may fluctuate with weight $z^N$, each cell has the independent sum $(1+zB_c)^{M_c}$, whose mean filling is \eqref{eq:F} for any integer $M_c$. At fixed $N$, the term of order $N$ is projected out with phases $\varphi_j$ spaced evenly around the circle, more in number than the total capacity:
\begin{equation}
F_c=\frac{\sum_j e^{-iN\varphi_j}G_j\,\dfrac{zB_ce^{i\varphi_j}}{1+zB_ce^{i\varphi_j}}}{\sum_j e^{-iN\varphi_j}G_j},
\quad G_j=\prod_c(1+zB_ce^{i\varphi_j})^{M_c}.
\label{eq:can}
\end{equation}

A small case tests this argument independently. Three electrons occupy six levels with random energies up to $3kT$, grouped into three cells of capacity two, with random symmetric factors in the rates. The null vector of the master equation for all 216 configurations gives mean level occupations that agree with \eqref{eq:can} and the Maxwellian shape to within $10^{-15}$.

\subsection{When the equilibrium is not unique}

Equation \eqref{eq:W} is the unique long-time limit only if the scattering connects all allowed configurations. Elastic collisions combined with phonons of a single energy $\hbar\omega$ do not: each electron keeps its energy modulo $\hbar\omega$, so the initial number on every energy ladder is conserved. As a one-electron illustration, take twelve levels spaced by $\hbar\omega/4$, with $\hbar\omega=3.5kT$. The rank of the rate matrix shows four independent stationary distributions. Adding transitions from a bath with a continuous spectrum leaves one. An equilibrium test needs some process that connects the ladders; otherwise it may report the memory of the initial state as a statistical bias.

\subsection{Occupation error at fixed chemical potential}

Write $x=e^{-e/kT}$. The Fermi function is $g(x)=zx/(1+zx)$, with
\begin{equation}
g''(x)=-\frac{2z^2}{(1+zx)^3}<0 .
\end{equation}
The method evaluates $g$ at the mean of $x$, whereas the correct filling is the mean of $g$. Because $g$ is concave, $F_c\ge\langle g\rangle_c$: at the same $\mu$, no cell is underfilled. Expanding about $x=B_c$, where the linear term averages to zero, gives
\begin{equation}
F_c-\langle g\rangle_c\simeq\frac{z^2\,\mathrm{Var}_c(x)}{(1+zB_c)^3}
\simeq f^2(1-f)\,\frac{\mathrm{Var}_c(e)}{(kT)^2}.
\label{eq:local}
\end{equation}
The last step uses $\mathrm{Var}(x)\simeq x^2\,\mathrm{Var}(e)/(kT)^2$ and $zx/(1+zx)=f$.

Across a small cell $e$ varies linearly with slope $\hbar v$. Each momentum component is uniform over a length $h$ and has variance $h^2/12$, so
\begin{equation}
\mathrm{Var}_c(e)\simeq\frac{(\hbar v h)^2}{12}
\label{eq:var}
\end{equation}
for any direction of $v$. The factor $f^2(1-f)$ is largest at $f=2/3$, where it equals $4/27$. This filling lies slightly below the Fermi energy, so setting $v=v_F$ is cautious. To leading order, an excess below $\delta$ at fixed $\mu$ is then ensured by
\begin{equation}
\frac{4}{27}\,\frac{(\hbar v_Fh)^2}{12(kT)^2}\le\delta
\quad\Longrightarrow\quad
h\le 9\sqrt{\delta}\,\frac{kT}{\hbar v_F}.
\label{eq:rule}
\end{equation}
This is a leading-order rule for a degenerate gas near equilibrium. It compares the change of energy across a cell with $kT$, not with the Fermi energy. It bounds the cell average only. The occupation of a single state deviates from the Fermi function already at first order in $h$, by about $f^2(\langle e\rangle_c-e)/kT$, and this deviation cancels in the average.

Small cells have a price. A capacity of at least one in \eqref{eq:cap} needs $\mathcal A\ge2\pi^2/h^2$. With density $n=k_F^2/2\pi$, the ensemble must contain
\begin{equation}
N=n\mathcal A\ge\pi\left(\frac{k_F}{h}\right)^2
\label{eq:N}
\end{equation}
electrons. Capacity one is sufficient, since \eqref{eq:P} holds for any integer $M_c$; noise can be reduced by averaging over time and independent replicas. Averaging does not remove the shift that fixing $N$ causes, which falls roughly as $1/N$ and follows from \eqref{eq:can}.

\subsection{Energy error at fixed density}

A simulation fixes the density, so $\mu$ adjusts and part of the local excess is cancelled. The free energy gives the net effect. The grand potential of the cell method is $\Omega=-kT\sum_cM_c\ln(1+zB_c)$; the correct one has $\langle\ln(1+zx)\rangle_c$ in place of the logarithm. The second derivative of $\ln(1+zx)$ is $-z^2/(1+zx)^2$, so
\begin{equation}
\delta\Omega\simeq-\frac{1}{2kT}\sum_cM_cf^2\,\mathrm{Var}_c(e).
\end{equation}
To first order, the free energy at fixed $N$ shifts by the same amount: in $\mathcal F=\Omega+\mu N$ the change of $\mu$ drops out because $\partial\Omega/\partial\mu=-N$.

For the parabolic band $(\hbar v)^2=2e\hbar^2/m$, so $\mathrm{Var}_c(e)=e\,\hbar^2h^2/6m$. The density of states is constant. Using $f^2=f-f(1-f)=f+kT\,df/de$ and one integration by parts,
\begin{equation}
\int_0^\infty e f^2\,de=\int_0^\infty e f\,de-kT\int_0^\infty f\,de .
\end{equation}
After multiplication by the density of states, the right side is $N(u-kT)$, with $u$ the mean energy per electron. Therefore
\begin{equation}
\frac{\delta\mathcal F}{N}\simeq-\kappa\,\frac{u-kT}{kT},\qquad
\kappa=\frac{\hbar^2h^2}{12m}.
\label{eq:dF}
\end{equation}

The cell factors in \eqref{eq:W} do not depend on temperature, so the mean energy still follows from $u=\partial(\beta\mathcal F/N)/\partial\beta$, with $\beta=1/kT$. Differentiating $-\kappa(\beta^2u-\beta)$ at fixed density and $h$ gives
\begin{equation}
\delta u\simeq-\kappa\left(\frac{2u}{kT}-1-c\right),\qquad
c=\left.\frac{\partial u}{\partial(kT)}\right|_n,
\label{eq:du}
\end{equation}
because $\beta^2\,\partial u/\partial\beta=-c$. In the nondegenerate limit $u=kT$ and $c=1$, and this error vanishes. In the strongly degenerate limit $u\to E_F/2$ and $c\to0$, so $\delta u\to-\kappa E_F/kT$ to leading order. Cooling at fixed $h$ makes the bias worse, until the expansion fails. Two effects make the sign negative. At equal filling, the Maxwellian shape inside a cell lowers the energy per state by $f\,\mathrm{Var}_c(e)/kT$ relative to a uniform distribution, whereas the Fermi function lowers it by only $f(1-f)\,\mathrm{Var}_c(e)/kT$. The difference, $-f^2\,\mathrm{Var}_c(e)/kT$, sums to $-2\kappa(u-kT)/kT$ per electron. The rest of \eqref{eq:du}, $-\kappa(1-c)$, comes from the changed cell fillings. In the strongly degenerate limit the first part dominates: electrons collect at the low-energy side of each cell.

The opposite limit is also simple. If all cells have the same $B_c$, they have the same $F_c$, and \eqref{eq:F} is one Maxwellian over the whole of momentum space. Then $u=kT$, however dense the gas, provided the energy at the momentum boundary is far above $kT$.

\subsection{Numbers for a dense electron channel}

Take $m=0.2$ free-electron masses, $T=300$~K and $n=1.003\times10^{13}$~cm$^{-2}$. Then $kT=25.85$~meV, $E_F=120.1$~meV at zero temperature, $k_F=0.794$~nm$^{-1}$ and $\hbar v_F=302.5$~meV\,nm. The Fermi--Dirac mean energy, from numerical integration, is $u=68.88$~meV, and a central difference gives $c=0.640$.

For an excess of $\delta=0.01$, the rule \eqref{eq:rule} gives
\begin{equation}
h\le9\times0.1\times\frac{25.85}{302.5}\ \mathrm{nm}^{-1}=0.077\ \mathrm{nm}^{-1}.
\end{equation}
Equation \eqref{eq:N} then asks for about 335 electrons. Evaluating \eqref{eq:F} and the averaged Fermi function by Gaussian quadrature at this $h$ gives a largest excess of 0.0087 at fixed $\mu$, inside the target. For a run at fixed density the rule is conservative here, because $\mu$ adjusts: the table below gives a largest filling error of only 0.004 at $h=0.1$~nm$^{-1}$, where \eqref{eq:N} asks for about 198 electrons.

For the energy at $h=0.1$~nm$^{-1}$, $\hbar^2/2m=190.5$~meV\,nm$^2$ gives $\kappa=2\times190.5\times0.01/12=0.3175$~meV, and
\begin{equation}
\delta u\simeq-0.3175\left(\frac{2\times68.88}{25.85}-1-0.640\right)
=-1.17\ \mathrm{meV}.
\end{equation}
The table compares this law with the solution of \eqref{eq:F} at fixed density, in a momentum square of half-side $1.6$~nm$^{-1}$. Here $\Delta F$ is the difference between a cell filling and the averaged Fermi function. The point $k=0$ lies on a cell corner. With a cell centred on $k=0$, $\delta u$ changes by at most 0.03~meV up to $h=0.2$~nm$^{-1}$ but becomes $-12.5$, $-19.4$ and $-41.3$~meV in the last three rows, and $f(0)$ falls to 1.04 at $h=0.2$~nm$^{-1}$. For small $h$, $f(0)$ is not the largest occupation: at cell corners away from $k=0$, $f$ reaches 1.21, 1.38, 1.54 and 2.37 for $h=0.05$, $0.077$, $0.1$ and $0.2$~nm$^{-1}$, and it stays below one everywhere only for $h$ below about $0.006$~nm$^{-1}$.

\begin{center}
\begin{tabular}{cccccc}
$h$ & $u$ & $\delta u$ & law \eqref{eq:du} & $\max|\Delta F|$ & $f(0)$\\
nm$^{-1}$ & meV & meV & meV & & \\ \hline
0.05 & 68.59 & $-0.29$ & $-0.29$ & 0.001 & 1.00\\
0.10 & 67.74 & $-1.14$ & $-1.17$ & 0.004 & 1.04\\
0.20 & 64.60 & $-4.28$ & $-4.69$ & 0.015 & 1.19\\
0.40 & 54.39 & $-14.50$ & $-18.7$ & 0.035 & 1.90\\
0.80 & 27.60 & $-41.28$ & $-75.0$ & 0.043 & 4.58\\
1.60 & 25.85 & $-43.03$ & $-300$ & 0.000 & 4.64
\end{tabular}
\end{center}

Relative to the Fermi--Dirac energy, the error is 1.7\% at $h=0.1$, 6.2\% at $0.2$ and 21\% at $0.4$~nm$^{-1}$. The quadratic law is useful up to about $0.2$~nm$^{-1}$ and fails beyond. Where it holds, two cell sizes can be combined to remove the leading error:
\begin{equation}
u\simeq\frac{4u_{0.1}-u_{0.2}}{3}=\frac{4\times67.74-64.60}{3}=68.79\ \mathrm{meV},
\end{equation}
which is about 0.1~meV below the correct value. This holds for \eqref{eq:F}; at fixed $N=198$, \eqref{eq:can} puts the same combination 0.16~meV below it.

The last row exposes a weakness of testing cell fillings alone. At $h=1.6$~nm$^{-1}$ there are four cells, equivalent by symmetry, and fixing the density fixes their filling. The filling error is zero although the gas is Maxwellian and its energy is $kT$. A sound equilibrium test must also examine the energy or the occupation on a scale finer than the cells.

\subsection{The ensemble run and its sampling error}

The algorithm was run with $N=99$ electrons in $\mathcal A=987$~nm$^2$, for which $M_c=2$ at $h=0.2$ and $M_c=8$ at $h=0.4$~nm$^{-1}$. Final momenta were uniform in the square, with bath probability $1/(1+e^{(e'-e)/kT})$. One sweep means one attempt per electron on average. The start was cold, with the lowest cells full and the momenta uniform inside them.

Cell counts and the shape inside a cell can relax at different speeds. In a deep cell, a departing electron must find a free place far above it. Summing the acceptance probabilities over all other cells gives a mean escape time at $k=0$ of 537 sweeps for $h=0.2$ and 385 for $h=0.4$~nm$^{-1}$. A second channel was therefore added: once per sweep, each electron attempts a move to a random point of its own cell, accepted with $\min(1,e^{-(e'-e)/kT})$ times the blocking factor. This obeys \eqref{eq:db} and leaves the counts unchanged.

Each run had 600 independent replicas and 390 sweeps. The first 150 were discarded and every sixth of the rest was sampled. Successive samples are correlated, so the standard errors come from the scatter between replica averages.

For $h=0.2$~nm$^{-1}$ the most biased cell, with both components between 0.4 and 0.6~nm$^{-1}$, has filling $0.718\pm0.002$. Equation \eqref{eq:can} predicts 0.714 and Fermi--Dirac statistics 0.697. Fixing $N$ shifts the predicted fillings by at most 0.0022, so finite ensemble size does not explain the difference. The mean energy is $64.47\pm0.03$~meV, against a prediction of 64.48.

For $h=0.4$~nm$^{-1}$ the energy is $54.24\pm0.04$~meV, against 54.26 predicted. The occupation averaged over the innermost sub-cell of side 0.1~nm$^{-1}$ is $1.81\pm0.01$, as predicted: nearly two electrons per available state, although the cell count obeys its limit.

\subsection{What carries over to a GaN transistor}

The mass, density and temperature are rough values for the channel of a GaN high-electron-mobility transistor. With a relative permittivity of 9, the interface field is 2.0~MV/cm. A triangular well with half that field would put the second subband 218~meV above the first, with 0.5\% of the electrons. This overestimates the spacing when the electrons themselves supply most of the confinement, because the field then falls away from the interface. The second subband can hold several per cent of the electrons, so the single band used here is an approximation. A two-band estimate with a 3.4~eV gap raises the density of states at the Fermi energy by 8\% when the 97~meV confinement kinetic energy of this triangular well is included, and by 4\% without it; at fixed density this lowers $v_F$ and relaxes \eqref{eq:rule} by about as much. A mobility of 1500~cm$^2$/Vs corresponds to $\hbar/\tau=3.9$~meV for momentum relaxation. The broadening of a state depends on its total scattering rate instead; it can be several times larger and need not be small beside $kT$. At zero temperature, unscreened exchange in a strictly two-dimensional layer would lower the energy by 54~meV per electron, an amount comparable with $u$, so the energies above are those of the band model and not predictions for the device. For a channel at 450~K and $h=0.2$~nm$^{-1}$, the energy error falls to $-2.7$~meV out of 78.3~meV.

An operating device also breaks the assumption of equilibrium. At a rough high-field velocity of $2\times10^7$~cm/s the drift wavevector is 0.35~nm$^{-1}$, or 44\% of $k_F$. The lattice scattering rates can still obey \eqref{eq:db}, but the field keeps the fluxes between pairs of states out of balance, so neither \eqref{eq:F} nor \eqref{eq:rule} bounds the error. The equilibrium test remains a check of the exclusion algorithm; under bias, the cell size must be varied in the driven simulation itself.
